\section{Premises and conventions}

SI units are used. The electron has charge $-e$, with $e>0$, and mass $m$. A primitive cell of volume $\Omega$ holds ions $\kappa$ of charge $z_\kappa e$ and mass $M_\kappa$, and $N=\sum_\kappa z_\kappa$ electrons, so that it is neutral. The indices $a,b$ are Cartesian. Time-dependent quantities vary as $e^{-i\omega t}$.

\begin{itemize}
\item[(P1)] The electrons are independent, with $H_0=\mathbf p^2/2m+V(\mathbf r)$. The potential $V$ is smooth, real, local, spin independent and lattice periodic. It is a sum of potentials, each rigidly attached to one ion. The ion--ion energy is unchanged by a common translation.
\item[(P2)] The ions are classical. Sublattice $\kappa$ is displaced from equilibrium by $\mathbf u_\kappa(t)$, the same in every cell. The response is taken to first order in the displacements. The macroscopic electric field is held at zero while the ions move.
\item[(P3)] The unperturbed electrons are in their ground state: the occupation $f_{n\mathbf k}$ of the Bloch state of energy $\varepsilon_{n\mathbf k}$ is 1 below the Fermi energy $E_F$ and 0 above it. A metal has a Fermi surface, on which the bands are taken to be nondegenerate; an insulator has none. An occupied and an empty state of the same $\mathbf k$ differ in energy by at least $E_g>0$, and $0<\hbar\omega<E_g$.
\item[(P4)] There is no scattering. This premise is replaced in Section~\ref{sec:window}.
\end{itemize}

Bloch states are normalised on one cell. Sums over $\mathbf k$ include spin and give quantities per cell:
\begin{equation}
\sum_{\mathbf k}\equiv 2\Omega\int_{\rm BZ}\frac{d^3k}{(2\pi)^3},
\qquad \sum_{\mathbf k,n}f_{n\mathbf k}=N .
\end{equation}
At each $\mathbf k$ the label $o$ runs over occupied and $c$ over empty bands, and $\Delta=\varepsilon_{c\mathbf k}-\varepsilon_{o\mathbf k}\ge E_g$. Matrix elements are written $X_{nn'}=\langle n\mathbf k|X|n'\mathbf k\rangle$.

Two quantities are to be found: the current and the force that accompany a rigid oscillation of the whole lattice.

\section{Linear response with frozen occupations}

Add to $H_0$ a perturbation $Y\lambda e^{-i\omega t}$, where $Y$ is a real lattice-periodic function or a component of $\mathbf p$. Either kind conserves $\mathbf k$. Insert $\rho=f+\rho^{(1)}e^{-i\omega t}$ into the equation $i\hbar\dot\rho=[H,\rho]$ for the one-electron density matrix. At first order,
\begin{equation}\label{eq:rho}
(\hbar\omega+\varepsilon_n-\varepsilon_{n'})\,\rho^{(1)}_{n'n}=(f_n-f_{n'})\,Y_{n'n}\,\lambda .
\end{equation}
The perturbation is switched on slowly from the remote past, so $\rho^{(1)}_{n'n}$ vanishes wherever the right side does. In particular $\rho^{(1)}_{nn}=0$: for $\omega\ne0$ the occupations are frozen. The Born--Oppenheimer state of a metal is instead filled up to the instantaneous Fermi level. The limit $\omega\to0$ of the response with frozen occupations is therefore called non-adiabatic.

The change of an observable $X$ per cell is $\sum_{\mathbf k,n,n'}X_{nn'}\rho^{(1)}_{n'n}=\chi_{XY}\lambda$. The surviving pairs are $(n,n')=(o,c)$ and $(c,o)$. With $Q=X_{oc}Y_{co}$, and $X_{co}Y_{oc}=Q^*$ for Hermitian $X$ and $Y$,
\begin{equation}\label{eq:chi}
\chi_{XY}(\omega)=-\sum_{\mathbf k,o,c}\left[\frac{Q}{\Delta-\hbar\omega}+\frac{Q^*}{\Delta+\hbar\omega}\right].
\end{equation}

Since $V$ is real, the states at $-\mathbf k$ can be chosen as the complex conjugates of those at $\mathbf k$, with the same energies. Under $\mathbf k\to-\mathbf k$ the matrix elements of a real function go into their conjugates (even operator), and those of $\mathbf p$ into minus their conjugates (odd operator). For equal parities $Q\to Q^*$, and $\operatorname{Im}Q$ cancels in the sum. For opposite parities $Q\to-Q^*$, and $\operatorname{Re}Q$ cancels. Putting the two fractions over one denominator gives
\begin{equation}\label{eq:even}
\chi_{XY}=-\sum_{\mathbf k,o,c}\frac{2\Delta\,\operatorname{Re}Q}{\Delta^2-\hbar^2\omega^2}
\qquad\text{(equal parities)},
\end{equation}
\begin{equation}\label{eq:odd}
\chi_{XY}=-i\omega\sum_{\mathbf k,o,c}\frac{2\hbar\,\operatorname{Im}Q}{\Delta^2-\hbar^2\omega^2}
\qquad\text{(opposite parities)}.
\end{equation}
By (P3) no denominator vanishes.

\section{Non-adiabatic Born charges}

The displacements perturb the electrons by
\begin{equation}
\delta V=\sum_{\kappa,b}W^{\kappa b}u_{\kappa b},\qquad W^{\kappa b}=\frac{\partial V}{\partial u_{\kappa b}} .
\end{equation}
Each $W^{\kappa b}$ is real and lattice periodic. Define the Born charge, in units of $e$, through the cell-averaged current density $\mathbf J$:
\begin{equation}\label{eq:Zdef}
\Omega J_a=e\sum_{\kappa,b}Z_{\kappa,ab}(\omega)\,\dot u_{\kappa b},
\qquad Z^*_{\kappa,ab}=\lim_{\omega\to0}Z_{\kappa,ab}(\omega).
\end{equation}
In an insulator the frozen occupations are those of the ground state and $\mathbf J=\dot{\mathbf P}$, with $\mathbf P$ the polarisation. There \eqref{eq:Zdef} is the adiabatic Born charge $(\Omega/e)\,\partial P_a/\partial u_{\kappa b}$. The definition by the current needs no polarisation and so applies to a metal too.

Because $V$ is local, the electron velocity is $\mathbf p/m$. The unperturbed state carries no current, by the symmetry between $\mathbf k$ and $-\mathbf k$. Ions and electrons together give
\begin{equation}\label{eq:J}
\Omega J_a=e\sum_\kappa z_\kappa\dot u_{\kappa a}-\frac em\,\langle p_a\rangle .
\end{equation}
The operators $p_a$ and $W^{\kappa b}$ have opposite parities, so \eqref{eq:odd} applies. Its factor $-i\omega$ turns $u_{\kappa b}$ into $\dot u_{\kappa b}$. Comparison with \eqref{eq:Zdef} yields
\begin{equation}\label{eq:Z}
Z_{\kappa,ab}(\omega)=z_\kappa\delta_{ab}-\frac{2\hbar}{m}\sum_{\mathbf k,o,c}
\frac{\operatorname{Im}\bigl(p^a_{oc}W^{\kappa b}_{co}\bigr)}{\Delta^2-\hbar^2\omega^2}.
\end{equation}
This is real and even in $\omega$, and has a finite limit at $\omega\to0$ because $\Delta\ge E_g$.

\section{Sum over the sublattices}

By (P1), equal displacements $\mathbf u$ of all ions turn $V(\mathbf r)$ into $V(\mathbf r-\mathbf u)$. Differentiate with respect to $u_b$, write $\partial_b=\partial/\partial r_b$, and use $[p_b,H_0]=-i\hbar\,\partial_bV$:
\begin{equation}\label{eq:comm}
\sum_\kappa W^{\kappa b}=-\partial_bV=\frac i\hbar\,[H_0,p_b].
\end{equation}
Between eigenstates of $H_0$ this reads
\begin{equation}\label{eq:Wp}
\sum_\kappa W^{\kappa b}_{co}=\frac{i\Delta}{\hbar}\,p^b_{co},\qquad
\sum_\kappa W^{\kappa b}_{oc}=-\frac{i\Delta}{\hbar}\,p^b_{oc}.
\end{equation}
Introduce the oscillator strength of a transition and the weighted interband sum,
\begin{equation}\label{eq:S}
s_{ab}=\frac{2\operatorname{Re}\bigl(p^a_{oc}p^b_{co}\bigr)}{m\Delta},\qquad
S_{ab}(\omega)=\sum_{\mathbf k,o,c}s_{ab}\,\frac{\Delta^2}{\Delta^2-\hbar^2\omega^2}.
\end{equation}
Both tensors are symmetric and positive semidefinite, since for a real vector $\mathbf w$ one has $\sum_{a,b}w_as_{ab}w_b=2|\mathbf w\cdot\mathbf p_{co}|^2/(m\Delta)$.

Sum \eqref{eq:Z} over $\kappa$. The ionic terms add up to $N\delta_{ab}$ by neutrality. In the electronic term, \eqref{eq:Wp} and $\operatorname{Im}(iQ)=\operatorname{Re}Q$ give
\begin{equation}
\sum_\kappa\operatorname{Im}\bigl(p^a_{oc}W^{\kappa b}_{co}\bigr)
=\frac\Delta\hbar\operatorname{Re}\bigl(p^a_{oc}p^b_{co}\bigr)=\frac{m\Delta^2}{2\hbar}\,s_{ab}.
\end{equation}
Hence
\begin{equation}\label{eq:Ztot}
Z^{\rm tot}_{ab}(\omega)\equiv\sum_\kappa Z_{\kappa,ab}(\omega)=N\delta_{ab}-S_{ab}(\omega).
\end{equation}
The electron--ion coupling has dropped out in favour of momentum matrix elements. The same elements fix the conductivity.

\section{Drude weight and the $f$-sum rule}

Hold the ions fixed and apply a uniform field $\mathbf E=-\dot{\mathbf A}=i\omega\mathbf A$. The Hamiltonian is $(\mathbf p+e\mathbf A)^2/2m+V$, so the first-order perturbation is $(e/m)\,\mathbf p\cdot\mathbf A$, and the current is $\Omega\mathbf J=-(e/m)\langle\mathbf p+e\mathbf A\rangle$. From \eqref{eq:even} and \eqref{eq:S}, $\chi_{p_ap_b}=-mS_{ab}$. Therefore
\begin{equation}
\Omega J_a=-\frac{e^2}{m}\sum_b\bigl[N\delta_{ab}-S_{ab}(\omega)\bigr]A_b ,
\end{equation}
and with $\mathbf A=\mathbf E/(i\omega)$ the conductivity is
\begin{equation}\label{eq:sigma}
\sigma_{ab}(\omega)=\frac{ie^2}{m\Omega\,\omega}\bigl[N\delta_{ab}-S_{ab}(\omega)\bigr].
\end{equation}
Define the Drude weight $D$ by the pole $\sigma_{ab}\to iD_{ab}/(\pi\omega)$ at $\omega\to0$. With $\omega\to\omega+i0$ this convention means that $\operatorname{Re}\sigma_{ab}$ contains the term $D_{ab}\,\delta(\omega)$, the delta function having unit weight on the whole real axis. From \eqref{eq:sigma},
\begin{equation}\label{eq:D}
D_{ab}=\frac{\pi e^2}{m\Omega}\bigl[N\delta_{ab}-S_{ab}(0)\bigr].
\end{equation}

Next express $D$ through the bands. The periodic parts of the Bloch functions are eigenfunctions of $(\mathbf p+\hbar\mathbf k)^2/2m+V$. A step $\delta\mathbf k$ adds the perturbation $\hbar\,\delta\mathbf k\cdot\mathbf p_{nn'}/m+\delta_{nn'}\hbar^2\delta k^2/2m$. In second-order perturbation theory the shifts that two occupied states cause in each other are opposite and cancel in their sum. The part of the summed occupied energies that is quadratic in $\delta\mathbf k$ is thus
\begin{equation}
\sum_o\frac{\hbar^2\delta k^2}{2m}-\frac{\hbar^2}{m^2}\sum_{o,c}\frac{|\delta\mathbf k\cdot\mathbf p_{co}|^2}{\Delta}.
\end{equation}
Degeneracies within the occupied group do not affect this sum, since the group is separated from the other bands by $E_g$. Differentiate twice, multiply by $m/\hbar^2$ and sum over $\mathbf k$. The result is the $f$-sum rule
\begin{equation}\label{eq:fsum}
N\delta_{ab}=S_{ab}(0)+\frac{m}{\hbar^2}\sum_{\mathbf k,n}f_{n\mathbf k}\,
\frac{\partial^2\varepsilon_{n\mathbf k}}{\partial k_a\partial k_b}.
\end{equation}
Insert it into \eqref{eq:D} and integrate by parts. The zone boundary contributes nothing, by periodicity in $\mathbf k$. With the band velocity $v_a=\hbar^{-1}\partial\varepsilon/\partial k_a$ one has $\partial f/\partial k_a=-\hbar v_a\,\delta(\varepsilon-E_F)$, so
\begin{equation}\label{eq:DFS}
D_{ab}=\frac{\pi e^2}{\Omega\hbar^2}\sum_{\mathbf k,n}f_{n\mathbf k}\,
\frac{\partial^2\varepsilon_{n\mathbf k}}{\partial k_a\partial k_b}
=\frac{\pi e^2}{\Omega}\sum_{\mathbf k,n}\delta(\varepsilon_{n\mathbf k}-E_F)\,v_av_b .
\end{equation}
The Drude weight is a Fermi-surface integral and is positive semidefinite.

\section{The sum rule for the charges}

Let $\omega\to0$ in \eqref{eq:Ztot} and compare with \eqref{eq:D}:
\begin{equation}\label{eq:rule}
\boxed{\;\sum_\kappa Z^*_{\kappa,ab}=\frac{\Omega\,m}{\pi e^2}\,D_{ab}\;}
\end{equation}
Consequences:
\begin{itemize}
\item The sum is a symmetric tensor. Since $D$ and $S(0)$ are both positive semidefinite, its eigenvalues lie between $0$ and $N$.
\item In an insulator the Fermi-surface integral \eqref{eq:DFS} is empty. Then $D=0$ and $\sum_\kappa Z^*_{\kappa,ab}=0$, which is the neutrality condition on the Born charges: a rigid translation drives no current.
\item For $V=0$ the eigenstates are plane waves and $\mathbf p$ has no interband elements. Then $S=0$, $D_{ab}=\pi Ne^2\delta_{ab}/(m\Omega)$, and the sum is $N\delta_{ab}$. The electrons stay at rest and the current is that of the bare ions.
\item Let an insulator be doped with $N_c$ electrons per cell in a nondegenerate isotropic parabolic band of mass $m^*$. Filled bands drop out of \eqref{eq:DFS}, and the sum is $N_c(m/m^*)\,\delta_{ab}$. For $N_c$ holes, states of curvature $-\hbar^2/m^*$ are removed from a filled band, which gives the same positive value.
\end{itemize}

\section{Electronic inertia}

The force per cell on sublattice $\kappa$ is $-\langle\partial V/\partial u_{\kappa a}\rangle$ plus the ion--ion force. At first order both the operator and the state change:
\begin{equation}\label{eq:force}
F_{\kappa a}=-\sum_{\kappa',b}\bigl[K_{\kappa a,\kappa'b}+\chi_{W^{\kappa a}W^{\kappa'b}}(\omega)\bigr]u_{\kappa'b}.
\end{equation}
Here $K$ is the ground-state average of $\partial^2V/\partial u_{\kappa a}\partial u_{\kappa'b}$ plus the second derivative of the ion--ion energy. It does not depend on $\omega$. The two operators $W$ have equal parity, so \eqref{eq:even} applies. Separate its zero-frequency part with
\begin{equation}
\frac{\Delta}{\Delta^2-\hbar^2\omega^2}=\frac1\Delta+\frac{\hbar^2\omega^2}{\Delta\,(\Delta^2-\hbar^2\omega^2)} .
\end{equation}
The bracket in \eqref{eq:force} becomes $\Phi-\omega^2\mu(\omega)$, where
\begin{equation}\label{eq:Phi}
\Phi_{\kappa a,\kappa'b}=K_{\kappa a,\kappa'b}-2\sum_{\mathbf k,o,c}
\frac{\operatorname{Re}\bigl(W^{\kappa a}_{oc}W^{\kappa'b}_{co}\bigr)}{\Delta},
\end{equation}
\begin{equation}\label{eq:mu}
\mu_{\kappa a,\kappa'b}(\omega)=2\hbar^2\sum_{\mathbf k,o,c}
\frac{\operatorname{Re}\bigl(W^{\kappa a}_{oc}W^{\kappa'b}_{co}\bigr)}{\Delta\,(\Delta^2-\hbar^2\omega^2)} .
\end{equation}
Since $\ddot u=-\omega^2u$, Newton's equation with an external force $F^{\rm ext}$ on the ions reads
\begin{equation}\label{eq:newton}
\sum_{\kappa',b}\bigl[M_\kappa\delta_{\kappa\kappa'}\delta_{ab}+\mu_{\kappa a,\kappa'b}\bigr]\ddot u_{\kappa'b}
=-\sum_{\kappa',b}\Phi_{\kappa a,\kappa'b}\,u_{\kappa'b}+F^{\rm ext}_{\kappa a}.
\end{equation}
Thus $\Phi$ is the force-constant matrix at frozen occupations, and $\mu$ is an electronic addition to the mass matrix.

For a rigid translation, sum over both $\kappa$ and $\kappa'$. Equation \eqref{eq:Wp} gives
\begin{equation}\label{eq:WW}
\sum_{\kappa,\kappa'}\operatorname{Re}\bigl(W^{\kappa a}_{oc}W^{\kappa'b}_{co}\bigr)
=\frac{\Delta^2}{\hbar^2}\operatorname{Re}\bigl(p^a_{oc}p^b_{co}\bigr)=\frac{m\Delta^3}{2\hbar^2}\,s_{ab}.
\end{equation}
The ion--ion part of $K$ sums to zero by (P1). The electronic part sums to the average of $\partial_a\partial_bV=-[p_a,[p_b,H_0]]/\hbar^2$. Insert a complete set of states in the double commutator:
\begin{equation}
\sum_{\kappa,\kappa'}K_{\kappa a,\kappa'b}
=\frac{2}{\hbar^2}\sum_{\mathbf k,o,n}(\varepsilon_n-\varepsilon_o)\operatorname{Re}\bigl(p^a_{on}p^b_{no}\bigr)
=\frac{m}{\hbar^2}\sum_{\mathbf k,o,c}\Delta^2s_{ab}.
\end{equation}
In the last step the terms with $n$ occupied have cancelled in pairs. By \eqref{eq:WW} the second term of \eqref{eq:Phi} sums to minus this value. So $\sum_{\kappa,\kappa'}\Phi_{\kappa a,\kappa'b}=0$: a rigid translation meets no net restoring force, in a metal as in an insulator.

What remains is inertia. Equations \eqref{eq:mu}, \eqref{eq:WW} and \eqref{eq:Ztot} give
\begin{equation}\label{eq:mutot}
\mu^{\rm tot}_{ab}(\omega)\equiv\sum_{\kappa,\kappa'}\mu_{\kappa a,\kappa'b}(\omega)
=mS_{ab}(\omega)=m\bigl[N\delta_{ab}-Z^{\rm tot}_{ab}(\omega)\bigr].
\end{equation}
At $\omega\to0$, with \eqref{eq:rule}, the dragged electronic mass per cell is
\begin{equation}\label{eq:mass}
\boxed{\;\mu^{*}_{ab}=Nm\,\delta_{ab}-\frac{\Omega\,m^2}{\pi e^2}\,D_{ab}\;}
\end{equation}
An insulator drags the full mass $Nm$, so its cell moves with the mass of the neutral atoms. For $V=0$ nothing is dragged. In general the $f$-sum rule \eqref{eq:fsum} divides the $N$ electrons into two parts. The interband part $S(0)$ follows the ions and adds to their mass. The Drude part stays behind and leaves an equal amount of ionic charge uncompensated.

\section{Scattering and the frequency window}\label{sec:window}

Replace (P4) by the premise that $V$ also contains static scatterers, which move rigidly with the lattice. The crystal stays neutral, and quantities per cell are now averages over the crystal. For a rigid translation the Hamiltonian is $\mathbf p^2/2m+V(\mathbf r-\mathbf u(t))$, with $V$ no longer periodic.

Pass to the frame of the lattice by writing $\psi(\mathbf r,t)=\phi(\mathbf r-\mathbf u(t),t)$. The chain rule adds $-\dot{\mathbf u}\cdot\mathbf p$ to the Hamiltonian. Completing the square,
\begin{equation}\label{eq:frame}
i\hbar\,\frac{\partial\phi}{\partial t}
=\left[\frac{(\mathbf p-m\dot{\mathbf u})^2}{2m}+V(\mathbf r)-\frac{m\dot{\mathbf u}^2}{2}\right]\phi .
\end{equation}
The last term changes the overall phase and no observable. The rest describes a lattice at rest in a vector potential with $e\mathbf A=-m\dot{\mathbf u}$, that is, in a field $\mathbf E=m\ddot{\mathbf u}/e$.

The laboratory velocity is $\mathbf p/m=(\mathbf p+e\mathbf A)/m+\dot{\mathbf u}$. The first term carries the current density $\sigma\mathbf E$. The second carries $-Ne\dot{\mathbf u}/\Omega$, which cancels the ionic current. Hence $\mathbf J=\sigma\mathbf E=-i\omega(m/e)\,\sigma\dot{\mathbf u}$, and \eqref{eq:Zdef} gives
\begin{equation}\label{eq:Zsigma}
Z^{\rm tot}_{ab}(\omega)=-\,\frac{i\omega\,m\Omega}{e^2}\,\sigma_{ab}(\omega).
\end{equation}
Without scatterers, \eqref{eq:sigma} turns this back into \eqref{eq:Ztot}.

By \eqref{eq:J} the electronic momentum per cell is $\langle\mathbf p\rangle=m(N-Z^{\rm tot})\dot{\mathbf u}$. The force of the electrons on the lattice is $\langle\nabla V\rangle$, which equals $-d\langle\mathbf p\rangle/dt$ by Ehrenfest's theorem. It is therefore $-m(N-Z^{\rm tot})\ddot{\mathbf u}$, and the relation $\mu^{\rm tot}=m(N-Z^{\rm tot})$ of \eqref{eq:mutot} holds with scatterers as well.

Assume now a single relaxation time $\tau$: scattering replaces $1/\omega$ by $1/(\omega+i/\tau)$ in the Drude term of \eqref{eq:sigma} and leaves the remainder unchanged. Write $Z^D_{ab}=\Omega mD_{ab}/(\pi e^2)$. Then \eqref{eq:Zsigma} becomes
\begin{equation}\label{eq:Ztau}
Z^{\rm tot}_{ab}(\omega)=Z^D_{ab}\,\frac{\omega\tau}{\omega\tau+i}-\bigl[S_{ab}(\omega)-S_{ab}(0)\bigr].
\end{equation}
The factor multiplying $Z^D$ differs from 1 by a number of modulus $(1+\omega^2\tau^2)^{-1/2}$. In the bracket each transition contributes $s_{ab}\,\hbar^2\omega^2/(\Delta^2-\hbar^2\omega^2)$, with $s_{aa}\ge0$ and $\Delta\ge E_g$. So, with $\xi=\hbar\omega/E_g$, a diagonal component obeys
\begin{equation}\label{eq:bound}
\bigl|Z^{\rm tot}_{aa}(\omega)-Z^D_{aa}\bigr|\le\frac{Z^D_{aa}}{\sqrt{1+\omega^2\tau^2}}+S_{aa}(0)\,\frac{\xi^2}{1-\xi^2}.
\end{equation}
Both $Z^D_{aa}$ and $S_{aa}(0)$ are at most $N$. The rules \eqref{eq:rule} and \eqref{eq:mass} therefore hold, with errors small compared with $N$ and $Nm$ respectively, in the window
\begin{equation}\label{eq:window}
1/\tau\ll\omega\ll E_g/\hbar .
\end{equation}
If instead $\omega\to0$ at fixed $\tau$, \eqref{eq:Ztau} gives $Z^{\rm tot}\to0$ and $\mu^{\rm tot}\to Nm$: scattering makes all electrons follow the lattice. In a metal the limits $\omega\to0$ and $\tau\to\infty$ do not commute.

\section{Illustration: a nearly-free-electron model of fcc Al}

Take an fcc lattice with one ion of charge $3e$ per primitive cell and $N=3$. The sum rule then fixes the Born charge of that ion, whose free-electron value is 3. The assumed parameters are the cube edge $a_{\rm lat}=4.0$~\AA\ and the real Fourier coefficients $V_{111}=0.25$~eV and $V_{200}=0.75$~eV of the potential, all others being zero. Two further premises define the model. Each pair $\pm\mathbf G$ of reciprocal lattice vectors couples plane waves two at a time, and the contributions of different pairs add. The sum $S$ is kept to first order in $|V_G|$, at fixed $\hbar\omega/|V_G|$. The numbers below are those of this model.

With $\Omega=a_{\rm lat}^3/4$, the free-electron sphere has
\begin{equation}
k_F=\Bigl(\frac{3\pi^2N}{\Omega}\Bigr)^{1/3}=1.77\ \text{\AA}^{-1},\qquad
E_F=\frac{\hbar^2k_F^2}{2m}=11.9\ \text{eV}.
\end{equation}
The lengths $G_{111}=2\pi\sqrt3/a_{\rm lat}=2.72$~\AA$^{-1}$ and $G_{200}=4\pi/a_{\rm lat}=3.14$~\AA$^{-1}$ both lie between $k_F$ and $2k_F$. The sphere therefore cuts both families of Bragg planes.

\paragraph{One pair of planes.}
Let $\hat{\mathbf G}$ be the unit vector along $\mathbf G$, and write $\mathbf k=(G/2+q)\hat{\mathbf G}+\mathbf k_\perp$ with $|q|\le G/2$. In the basis of the plane waves $\mathbf k$ and $\mathbf k-\mathbf G$, with $x=\hbar^2Gq/2m$,
\begin{equation}
H_0=\frac{\hbar^2}{2m}\Bigl(k_\perp^2+q^2+\frac{G^2}{4}\Bigr)+\begin{pmatrix}x&V_G\\V_G&-x\end{pmatrix},\qquad
\hat{\mathbf G}\cdot\mathbf p=\hbar q+\frac{\hbar G}{2}\begin{pmatrix}1&0\\0&-1\end{pmatrix}.
\end{equation}
The splitting is $\Delta=2R$ with $R=(x^2+V_G^2)^{1/2}$. The eigenvectors are $(\cos\frac\theta2,\sin\frac\theta2)$ and $(-\sin\frac\theta2,\cos\frac\theta2)$, where $\cos\theta=x/R$ and $\sin\theta=V_G/R$. They give $|\hat{\mathbf G}\cdot\mathbf p_{co}|=\hbar G|V_G|/(2R)$. The transverse momentum is a multiple of the unit matrix and has no interband element. So
\begin{equation}\label{eq:stwo}
s_{ab}=\hat G_a\hat G_b\,\frac{\hbar^2G^2V_G^2}{4mR^3}.
\end{equation}

At fixed $q$ both energies grow as $\hbar^2k_\perp^2/2m$. The lower state is occupied and the upper one empty in a ring of the $\mathbf k_\perp$ plane of area $2\pi m\Delta/\hbar^2=4\pi mR/\hbar^2$, provided the upper band is occupied at $\mathbf k_\perp=0$. For $V_G\to0$ this holds for $|q|<k_F-G/2$. Outside that interval the area is smaller and $s_{ab}$ is of order $V_G^2$. Using the ring area for all real $q$ thus changes $S$ at second order in $V_G$. To first order, \eqref{eq:S} gives
\begin{equation}\label{eq:SG}
\begin{aligned}
S^{G}_{ab}(\omega)&=\hat G_a\hat G_b\,\frac{2\Omega}{(2\pi)^3}\int dq\,\frac{4\pi mR}{\hbar^2}\,
\frac{\hbar^2G^2V_G^2}{4mR^3}\,\frac{R^2}{R^2-\hbar^2\omega^2/4}\\
&=\hat G_a\hat G_b\,\frac{\Omega mG}{2\pi^2\hbar^2}\int_{-\infty}^{\infty}\frac{V_G^2\,dx}{x^2+V_G^2-\hbar^2\omega^2/4}\\
&=\hat G_a\hat G_b\,\frac{\Omega mG|V_G|}{2\pi\hbar^2}\Bigl[1-\Bigl(\frac{\hbar\omega}{2V_G}\Bigr)^2\Bigr]^{-1/2}.
\end{aligned}
\end{equation}
The result is linear in $|V_G|$: the range of $q$ that matters and the ring area each scale as $|V_G|$, and the oscillator strength as $1/|V_G|$.

\paragraph{All planes.}
There are $\nu=4$ pairs of type 111 and $\nu=3$ pairs of type 200. Within each family the products $\hat G_a\hat G_b$ add up to $(\nu/3)\,\delta_{ab}$, so all tensors are multiples of $\delta_{ab}$. Substituting $\Omega=3\pi^2N/k_F^3$ and $m/\hbar^2=k_F^2/(2E_F)$,
\begin{equation}\label{eq:SAl}
S(\omega)=\frac{\pi N}{4}\sum_{G=G_{111},\,G_{200}}\nu\,\frac{G}{k_F}\,\frac{|V_G|}{E_F}
\Bigl[1-\Bigl(\frac{\hbar\omega}{2V_G}\Bigr)^2\Bigr]^{-1/2}.
\end{equation}

\paragraph{Charge and mass.}
At $\omega=0$ the 111 planes contribute $0.303$ and the 200 planes $0.787$. Equations \eqref{eq:D}, \eqref{eq:rule} and \eqref{eq:mass} then give
\begin{equation}
Z^*=3-S(0)=1.910,\qquad \mu^*=mS(0)=1.090\,m .
\end{equation}
The Drude weight, expressed through $\omega_p^2=D/(\pi\epsilon_0)$ with $\epsilon_0$ the vacuum permittivity, corresponds to $\hbar\omega_p=12.8$~eV, against $16.1$~eV for $V=0$. The coefficients $V_{111}$ and $V_{200}$ together thus lower the Born charge from its free-electron value by $36$\,\%. The inertia per cell is the ionic mass plus $\mu^*$, which is the mass of the neutral atom less $Z^*m$. For an atomic mass of $26.98$~amu the deficit is $39$ parts per million.

\paragraph{The window.}
The smallest interband energy of the model is $E_g=2V_{111}=0.50$~eV. Let the lattice be driven at $\hbar\omega=k_B\Theta_D=36.9$~meV, with the Debye temperature $\Theta_D=428$~K of Al (compiled value, Wikipedia). With an assumed relaxation time $\tau=1$~ps, one has $\omega\tau=56.0$ and $\xi=0.074$. Equations \eqref{eq:Ztau} and \eqref{eq:SAl} give
\begin{equation}
Z^{\rm tot}(\omega)=1.908-0.034\,i .
\end{equation}
This differs from the sum-rule value $Z^*=1.910$ by $0.034$ in modulus, within the bound $0.040$ set by \eqref{eq:bound}.